**Linewidth of inelastic tunnelling spectroscopy: limits and scaling**

**Model and conventions**

A tip faces hydrogen-terminated silicon at T = 4.2 K. The model Si–H vibration has an assumed quantum ħω = 260 meV. The premises are:

- Tip and sample share the temperature T and have energy-independent densities of states. The whole bias V drops across the vacuum gap.
- The threshold is sharp and the vibration is in its ground state. Here ħω/kT = 718, and the thermal occupation is set to zero.
- The elastic current is linear in V, so it adds nothing to d²I/dV². We follow the forward current that emits one vibrational quantum.
- The bias is V + V₀ cos Ωt, with V₀ the peak amplitude, and the current follows it instantaneously. The detector reads the amplitude I₂ of cos 2Ωt.

W is the full width at half maximum, e is the positive elementary charge, and G is the conductance step at the threshold.

**Dimensional analysis**

An electron starts at energy E above the source Fermi level and arrives at E + eV − ħω above the drain Fermi level. With the Fermi function f,

I = (G/e) ∫ f(E) [1 − f(E + eV − ħω)] dE = (GkT/e) g(x),
g(x) = x/(1 − e⁻ˣ), x = (eV − ħω)/kT.

The quantum ħω enters through x alone. It moves the peak and leaves the width unchanged. Two voltages remain, kT/e and V₀, so

W = (kT/e) w(a), a = eV₀/kT.

**The two broadening functions**

Thermal broadening is the second derivative of g:

p(x) = g″(x) = [(x/2) coth(x/2) − 1] / [2 sinh²(x/2)].

It is even, has unit area and peaks at p(0) = 1/6. It is the convolution of two functions −df/dE in units of kT, each of variance π²/3, so its variance is 2π²/3.

For the modulation, write θ = Ωt and integrate the second Fourier coefficient by parts twice:

I₂ = (2/π) ∫₀^π I(V + V₀ cos θ) cos 2θ dθ
= (2V₀²/3π) ∫₀^π sin⁴θ I″(V + V₀ cos θ) dθ.

With u = cos θ this becomes I₂ = (GkT/e)(a²/4) S(x), where

S(x) = ∫₋₁¹ φ(u) p(x + au) du, φ(u) = (8/3π)(1 − u²)^(3/2).

The kernel φ has unit area and variance 1/6. In volts its shape is (V₀² − v²)^(3/2), where v is the voltage offset.

**Small modulation or high temperature: a ≪ 1**

Expanding p under the integral gives S = p + (a²/12)p″. At a = 0 the half-height condition p(x₀) = 1/12 gives x₀ = 2.720. Setting S(x₀ + δ) = S(0)/2, with p″(0) = −1/30, gives

δ = (a²/12) [−1/60 − p″(x₀)] / p′(x₀).

The width 2(x₀ + δ) is therefore

W ≈ 5.44 kT/e + 0.102 eV₀²/kT.

The thermal width at 4.2 K is 1.97 mV. The peak signal is

I₂ ≈ [GeV₀²/(24kT)] (1 − a²/60).

In this limit, halving V₀ quarters the leading signal, while W approaches its thermal floor.

**Large modulation or low temperature: a ≫ 1**

Now p is narrow compared with the kernel. With s = x/a,

S ≈ (1/a) [φ(s) + (π²/3a²) φ″(s)].

This expansion applies at the centre and at the half-height points, which lie inside the kernel edges s = ±1. To leading order, (1 − s₀²)^(3/2) = 1/2, so s₀ = √(1 − 2^(−2/3)) = 0.6083. With q = 2^(−1/3), the same half-height argument gives

W ≈ 2s₀V₀ + D (kT/e)²/V₀,
D = (2π²/3)(1/2 + 1/q − 2q)/(qs₀) = 2.35.

The leading width is 1.22 V₀, or 1.72 times the rms modulation. The peak signal is

I₂ ≈ (2GV₀/3π)(1 − π²/a²).

It grows linearly with V₀, as does the leading width.

**Where the crossovers lie**

Equating the two leading widths gives a = x₀/s₀ = 4.47. Hence:

- At 4.2 K, the crossover modulation is V₀ = 1.62 mV.
- At V₀ = 10 mV, the crossover temperature is 26.0 K.

Equating the two leading peak signals gives a = 16/π = 5.09, or V₀ = 1.84 mV at 4.2 K.

**Numbers for the model junction**

The full width follows from solving S(x) = S(0)/2 numerically. All widths below are for 4.2 K.

V₀ = 0.5 mV (a = 1.38):
full 2.04 mV; small-a formula 2.04 mV; large-a formula 1.22 mV.

V₀ = 2 mV (a = 5.53):
full 2.96 mV; small-a formula 3.10 mV; large-a formula 2.59 mV.

V₀ = 10 mV (a = 27.6):
full 12.2 mV; small-a formula 30.2 mV; large-a formula 12.2 mV.

The small-a formula matches the full width within 1 percent in the first case, and the large-a formula does so in the last. To reduce the width in the last case, lower V₀: its leading term is set by modulation, while cooling reduces the correction D(kT/e)²/V₀.